# Injected Precursor Flow in a Double-Dilution Metal-Organic Line

## Problem

A liquid metal-organic precursor is held in a temperature-controlled bubbler. A carrier gas passes through the liquid at flow \(S\), the source flow, and leaves with precursor vapour. A second stream of pure carrier, the dilution flow \(D\), joins it. From the mixture a controller sends a total flow \(I\), the injection flow, to the reactor. A pressure-controlled vent takes the rest.

The precursor has vapour pressure \(p\) at the bath temperature, and the total pressure in the bubbler is \(P>p\).

1. Estimate the precursor flow \(J\) that reaches the reactor, treating the vapour as a trace.
2. Derive \(J\) with the volume of the vapour included, both in the gas leaving the bubbler and in the mixed flow.
3. Evaluate both for \(S=20\), \(D=180\) and \(I=10\) sccm, with \(p=70\) Torr, \(P=900\) Torr and a bath at 273 K. Decide whether the vapour's contribution matters beside the effects that the model leaves out.

All flows are molar flows. The unit sccm denotes the amount of ideal gas that fills one cubic centimetre at 0 °C and 1 atm, passing per minute. A flow in sccm therefore does not change when the gas expands or warms in the line. The injection flow \(I\) counts every molecule sent to the reactor, precursor included.

The model assumes a steady state, ideal gases, carrier that leaves the bubbler saturated, and complete mixing before the injection point. The precursor does not associate, react, condense or stick to the walls. Only ratios of pressures and of flows will enter, so the algebra holds in any consistent units, atomic units included.

## First estimate by scaling

If the vapour is a trace, the gas leaving the bubbler has a flow of about \(S\). A fraction \(p/P\) of its molecules are precursor, because partial pressures in an ideal mixture are proportional to numbers of molecules. Dilution raises the flow from about \(S\) to about \(S+D\), which lowers the fraction by \(S/(S+D)\). The reactor receives a flow \(I\) of this mixture, so

\[
J_{\rm est}=I\,\frac{p}{P}\,\frac{S}{S+D}.
\]

For the given settings,

\[
J_{\rm est}=10\times\frac{70}{900}\times\frac{20}{200}\ \text{sccm}
=0.0778\ \text{sccm}.
\]

The estimate shows the main dependences. The injected flow is proportional to \(I\), and for strong dilution it varies nearly as \(S/D\). Two separate controls thus reduce the precursor flow: the composition of the mixture and the share of it that is injected.

The vapour's volume has been left out in two places. The gas leaving the bubbler is more than \(S\), and the mixed flow is more than \(S+D\). These omissions act in opposite directions, so their net effect has to be worked out.

## Exact solution within the model

### Pick-up in the bubbler

Let \(M\) be the precursor flow carried out of the bubbler. The carrier is neither created nor consumed, so in steady state its flow out equals its flow in, \(S\). The total flow out is therefore \(S+M\).

For an ideal mixture at common temperature and volume, each partial pressure is proportional to the number of molecules of that species. Saturation makes the precursor's partial pressure equal to \(p\), while the total is \(P\). The molecular fraction at the outlet is then

\[
\frac{M}{S+M}=\frac{p}{P}.
\]

Multiplication by \(P(S+M)\) gives \(PM=pS+pM\). Collecting the terms in \(M\) gives \((P-p)M=pS\), and hence

\[
M=S\,\frac{p}{P-p}.
\]

The denominator is the partial pressure of the carrier. Each carrier molecule takes with it \(p/(P-p)\) precursor molecules, since this is the ratio of the two species in the saturated gas. The fraction \(p/P\), by contrast, refers to all molecules in that gas.

As \(p\) approaches \(P\), the pick-up grows without bound for fixed \(S\): the liquid approaches boiling. A real bubbler must supply the heat of vaporisation for this flow, and the assumption of a saturated outlet at the bath temperature then fails.

### The mixed flow

The flow leaving the bubbler is

\[
S+M=S\left(1+\frac{p}{P-p}\right)
=S\,\frac{P-p+p}{P-p}
=\frac{SP}{P-p}.
\]

Adding the dilution flow gives the mixed flow

\[
T_{\rm mix}=S+M+D=\frac{SP}{P-p}+D
=\frac{SP+D(P-p)}{P-p}.
\]

The precursor fraction after mixing is \(x=M/T_{\rm mix}\). The factors \(P-p\) cancel in this ratio:

\[
x=\frac{Sp/(P-p)}{[SP+D(P-p)]/(P-p)}
=\frac{Sp}{SP+D(P-p)}.
\]

The pressure at the mixing point does not appear. Expansion changes the density of the mixture but not the ratio of its molecular flows. The pressure \(P\) in this result is the bubbler pressure, because that is where the composition of the source gas is set.

### The injected part

Splitting a uniform mixture leaves its composition unchanged. The precursor flow to the reactor is therefore \(xI\):

\[
\boxed{J=\frac{I\,S\,p}{SP+D(P-p)}}.
\]

The vent carries \(T_{\rm mix}-I\). This must not be negative, which requires \(I\leq S+M+D\). If the controller demands more than this, the assumed steady operation is impossible.

### Limits

Without dilution, \(D=0\) and

\[
J=\frac{ISp}{SP}=I\,\frac pP.
\]

The source flow has dropped out. A larger \(S\) brings more precursor and proportionally more gas, while the injected share \(I/(S+M)\) falls. This holds as long as the carrier remains saturated and \(I\leq S+M\).

With dilution, let \(N=SP+D(P-p)\). The response to the source flow at fixed \(D\), \(I\), \(p\) and \(P\) is

\[
\frac{\partial J}{\partial S}
=Ip\,\frac{N-SP}{N^2}
=\frac{I\,p\,D(P-p)}{N^2}>0 .
\]

The injected flow rises with \(S\), but the slope decreases because \(N\) grows. For \(S\) much larger than \(D(P-p)/P\), the second term of \(N\) is negligible and \(J\) approaches \(Ip/P\), the undiluted value.

For \(p\ll P\), replacing \(P-p\) by \(P\) gives \(N\simeq P(S+D)\), and the scaling estimate is recovered.

### Choosing the dilution

The result can also be solved for the dilution flow that gives a wanted fraction \(x=J/I\). From \(Sp/x=SP+D(P-p)\),

\[
D=S\,\frac{p/x-P}{P-p}.
\]

A non-negative \(D\) requires \(x\leq p/P\). Adding carrier can lower the fraction from its value at the bubbler outlet, but cannot raise it. A higher fraction needs a warmer bath or a lower bubbler pressure.

## Numbers for the given line

The pick-up and mixed flow are

\[
M=20\times\frac{70}{830}\ \text{sccm}=1.687\ \text{sccm},
\]

\[
T_{\rm mix}=20+1.687+180\ \text{sccm}=201.687\ \text{sccm}.
\]

The fraction and injected flow follow:

\[
x=\frac{1.687}{201.687}=0.00836,
\qquad
J=10x\ \text{sccm}=0.0836\ \text{sccm}.
\]

One sccm is 44.615 µmol/min, from the ideal-gas law at the stated reference conditions. The injected flow is thus 3.73 µmol/min. A controller calibrated to another reference temperature needs a different conversion.

The vent takes 191.7 sccm. The share of the evaporated precursor that reaches the reactor is \(J/M=I/T_{\rm mix}=10/201.687\), or about 5%. The remaining 95% leaves through the vent.

The balances can be tested without using the mixing formula. Take two vessels, each holding 100 scc (cubic centimetres at the reference conditions) at its set pressure, and follow the amounts of carrier and precursor in each. Evaporation is proportional to \(p\) minus the precursor's partial pressure. The bubbler outlet and the vent pass flows proportional to the excess of gas in their vessels. With all three rate coefficients set to \(10^7\) sccm per unit relative deviation, integration from pure carrier over 400 min gives \(J=0.08363\) sccm, equal to the formula to the digits shown. Agreement within one part in \(10^4\) was also found without dilution, and with \(p\) raised to 450 Torr at the original flows.

## Comparison of estimate and solution

### Two corrections of opposite sign

The ratio of the estimate to the solution is

\[
\frac{J_{\rm est}}{J}
=\frac{pS}{P(S+D)}\,\frac{SP+D(P-p)}{Sp}
=\frac{P(S+D)-pD}{P(S+D)}.
\]

Subtracting one gives the error relative to \(J\):

\[
\frac{J_{\rm est}-J}{J}=-\frac pP\,\frac{D}{S+D}.
\]

For the example this is \(-0.0778\times0.9\), or \(-7.0\%\). The estimate is too low.

A different approximation keeps the correct pick-up \(M\) but writes the mixed flow as \(S+D\). It gives \(J_A=IM/(S+D)\), and its relative error is

\[
\frac{J_A-J}{J}
=\frac{S+M+D}{S+D}-1
=\frac{M}{S+D}.
\]

Here the error is \(1.687/200\), or \(+0.84\%\). This isolates the vapour's own contribution to the mixed volume. It is small because the vapour is a small part of the diluted gas. The larger correction comes from the pick-up, where the denominator is 830 Torr instead of 900 Torr.

The next table varies \(D\) while \(S\), \(I\), \(p\) and \(P\) stay fixed. Errors are relative to \(J\) at the same \(D\).

| \(D\) (sccm) | Error of \(J_A\) | Error of \(J_{\rm est}\) |
|---:|---:|---:|
| 0 | +8.43% | 0.00% |
| 20 | +4.22% | −3.89% |
| 180 | +0.84% | −7.00% |
| 1800 | +0.09% | −7.69% |

Without dilution the simple estimate is correct, because the vapour volume omitted from the pick-up and from the total cancels. Correcting the pick-up alone then makes the result worse. With strong dilution, the error of \(J_A\) vanishes as \(M/D\), whereas that of \(J_{\rm est}\) tends to \(-p/P\), or \(-7.8\%\).

The two errors have equal magnitude when \(M=(p/P)D\). Inserting \(M=Sp/(P-p)\) gives \(D=SP/(P-p)=S+M\), so the dilution flow then equals the whole flow leaving the bubbler. In this example that is 21.7 sccm, close to the second row.

### What dilution really reduces

The fraction can be written as

\[
x=\frac pP\,\frac{S+M}{S+M+D},
\]

because the gas being diluted has fraction \(p/P\) and flow \(S+M\). The reduction factor is therefore

\[
\frac{S+M+D}{S+M}=\frac{201.687}{21.687}=9.30 .
\]

The estimate uses \((S+D)/S=10\). It overstates the dilution because it measures the source stream by its carrier alone. This is the whole difference between the two results.

### Sensitivity to pressure

At fixed flows and fixed \(P\), the logarithm of the solution depends on \(p\) through \(\ln p-\ln N\). Since \(\partial N/\partial p=-D\),

\[
\frac{\partial\ln J}{\partial\ln p}
=1+\frac{pD}{N}
=\frac{SP+DP-Dp+pD}{N}
=\frac{P(S+D)}{N}.
\]

At fixed \(p\), \(\partial N/\partial P=S+D\), and the response to \(P\) is

\[
\frac{\partial\ln J}{\partial\ln P}
=-\frac{P(S+D)}{N}.
\]

The two responses are opposite because \(J\) depends on the pressures only through \(p/P\). Their magnitude is 1.075 here: a small relative error in either pressure is slightly amplified in \(J\). Without dilution the magnitude is one.

## Effects outside the model

The settings lie in the regime of a cold trimethylgallium bubbler with hydrogen carrier. The vapour pressure is a rough typical value. The material inputs below are also rough, and the offsets are assumed for illustration. Each change is relative to the model's \(J\), with the other settings held fixed.

**Controller calibration.** A thermal flow controller calibrated for pure carrier responds, in a simple description, to the heat capacity carried by the gas. Let \(r\) be the molar heat capacity of the precursor divided by that of the carrier. If \(I_0\) is the set point and \(I\) the true flow, the controller adjusts the flow until

\[
I(1-x)+Ixr=I_0,
\qquad
I=\frac{I_0}{1+x(r-1)}.
\]

With \(r=4\), the denominator is \(1+3\times0.00836\), so \(I\) and \(J\) are about 2.4% below the values expected from the set point. The vapour's heat capacity therefore matters more here than its share of the mixed volume. The flows \(S\) and \(D\) are pure carrier and need no such correction.

**Bath temperature.** For an ideal vapour with constant heat of vaporisation \(L\) per molecule, and liquid volume neglected, the vapour pressure obeys \(d\ln p/dT=L/(k_{\rm B}T^2)\). Integration from \(T\) to \(T'\) gives

\[
\ln\frac{p(T')}{p(T)}
=\frac{L}{k_{\rm B}}\left(\frac1T-\frac1{T'}\right).
\]

With \(L=0.34\) eV, a liquid 0.5 K warmer than 273 K raises \(J\) by about 2.9%. Evaporation cools the liquid, so an offset of the opposite sign is also possible.

**Saturation and pressure reading.** If the outlet partial pressure is 2% below \(p\), \(J\) falls by 2.15%, in line with the sensitivity of 1.075. If the true bubbler pressure is 1% above the assumed value, \(J\) falls by 1.06%.

**Non-ideal equilibrium.** Attraction between vapour molecules and the total pressure on the liquid both alter the saturated fraction \(y\). Let \(B\) be the precursor's second virial coefficient and \(V\) its liquid molar volume. With the virial terms involving carrier set to zero, \(n_1\) precursor molecules among \(n\) contribute \(nB_{\rm mix}=Bn_1^2/n\). Differentiation with respect to \(n_1\), at fixed carrier amount, gives \(B(2y-y^2)\). Equal fugacity of liquid and vapour then requires

\[
\ln(yP)+\frac{BP(2y-y^2)}{RT}
=\ln p+\frac{Bp}{RT}+\frac{V(P-p)}{RT}.
\]

For small corrections and small \(y\), put \(yP\simeq p\) in the virial term and drop \(y^2\):

\[
\ln\frac{yP}{p}\simeq\frac{V(P-p)-Bp}{RT}.
\]

Since \(B\) is negative, both terms increase the vapour content. With \(B=-1500\) and \(V=100\) cm³/mol, the full equilibrium condition gives an increase of about 1.2% in \(J\). The omitted virial terms matter at this level: a precursor–carrier coefficient between \(-50\) and \(+50\) cm³/mol would put the increase anywhere from about 1.7% down to 0.7%. Carrier dissolved in the liquid could also change the figure.

**Condensation.** If the mixed line is at 900 Torr, the precursor's partial pressure is \(xP=7.53\) Torr, well below 70 Torr. The diluted gas cannot condense on a wall at the bath temperature or above. The pipe between bubbler and dilution point has no such margin: its gas is saturated at the bath temperature, so a colder wall there can collect liquid and invalidate the steady balance.

**Association.** The formula counts vapour molecules. If a precursor left the bubbler entirely as dimers and these survived to the injection point, the flow of metal atoms would be \(2J\) for one metal atom per monomer. A partly associated vapour needs its own equilibrium.

These magnitudes answer the last question for the assumed offsets and rough material inputs; smaller offsets would change \(J\) less. At the chosen dilution, the 0.84% error from omitting vapour in the mixed flow is comparable with or smaller than the numerical changes listed above. The 7.0% error of the trace estimate is larger than each of them, so the pick-up must be calculated with \(P-p\). With little or no dilution the mixed-flow term is no longer minor: at \(D=0\), omitting it while keeping the correct pick-up costs 8.4%. The full formula covers both cases with the same measured inputs. An accuracy of one per cent in \(J\) would still require control of saturation, bath temperature and controller calibration. The numerical output below lists the values to further digits.

## Numbers as computed

```
INPUTS (round, rough trimethylgallium/hydrogen regime)
carrier flow S             20 sccm
dilution flow D            180 sccm
injection flow I           10 sccm
vapour pressure p          70 Torr
bubbler pressure P         900 Torr
bath temperature           273 K
RESULTS
outlet fraction p/P        0.07778
pick-up M                  1.6867 sccm
bubbler outflow S+M        21.6867 sccm
mixed flow S+M+D           201.6867 sccm
mixed fraction x           0.008363
injected precursor J       0.08363 sccm
J from simulated line      0.08363 sccm
1 sccm equals              44.615 micromol/min
injected precursor J       3.731 micromol/min
vent flow                  191.6867 sccm
sensitivity dlnJ/dlnp      1.0753
SHORTCUTS: A = mixed flow S+D; B = vapour volume ignored
J by A                     0.08434 sccm
J by B                     0.07778 sccm
D =    0 sccm: error A 8.43 %, error B 0.00 %
D =   20 sccm: error A 4.22 %, error B -3.89 %
D =  180 sccm: error A 0.84 %, error B -7.00 %
D = 1800 sccm: error A 0.09 %, error B -7.69 %
NEGLECTED EFFECTS: change of J (rough or assumed inputs)
heat-capacity ratio        4
  controller reading       -2.45 %
heat of vaporisation       0.34 eV
  bath warmer by 0.5 K     +2.88 %
  true P higher by 1 %    -1.06 %
  saturation short by 2 % -2.15 %
second virial coefficient  -1500 cm3/mol
liquid molar volume        100 cm3/mol
  non-ideal equilibrium    +1.16 %
partial pressure at 900 Torr line: 7.53 Torr
```
